# Complex Band and Metal-Induced Gap States of a Diatomic Chain: a program that tests the result

```python
"""Complex band of a diatomic tight-binding chain and metal-induced gap states.

Result under test: for site energies +D (cation) and -D (anion), hopping -t
and site spacing d, a state at energy E inside the gap (|E| < D) decays as
exp(-kappa x), with sinh(kappa d) = sqrt(D^2 - E^2) / (2 t).
kappa is largest at midgap, E = 0. Energies are in eV, lengths in nm.
A metal chain (site energy 0, hopping -t_metal) is joined by -t_contact to
an insulator whose first site is an anion. Cells are counted from 0.
t2 is an additional hopping between neighbouring sites of the same kind.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

D, t, d = 2.9, 2.5, 0.21
t_metal, t_contact = 2.5, 2.5
E_fermi = 0.9
t2 = 0.2
film = 2.0
field_MV_cm = 4.0
eps_optical = 4.5
temperature = 400.0
hbar2_over_m0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18  # eV nm^2


def kappa(E, half_gap=D, hop=t):
    return np.arcsinh(np.sqrt(half_gap**2 - E**2) / (2 * hop)) / d


def cell_multipliers(E, half_gap=D, hop=t):
    def site(energy):
        return np.array([[-(E - energy) / hop, -1.0], [1.0, 0.0]])
    return np.linalg.eigvals(site(half_gap) @ site(-half_gap))


def kappa_transfer(E, half_gap=D, hop=t):
    mult = cell_multipliers(E, half_gap, hop)
    return np.log(np.max(np.abs(mult))) / (2 * d)


def bloch_bands(q, same=0.0):
    diag = 2 * same * np.cos(2 * q * d)
    off = -2 * t * np.cos(q * d)
    return np.linalg.eigvalsh([[D + diag, off], [off, -D + diag]])


# Real bands: diagonalize a ring and compare with the dispersion relation.
n_cells = 40
ring = np.diag(np.tile([D, -D], n_cells))
for j in range(2 * n_cells):
    k = (j + 1) % (2 * n_cells)
    ring[j, k] = ring[k, j] = -t
ring_levels = np.linalg.eigvalsh(ring)
phase = np.pi * np.arange(n_cells) / n_cells
upper = np.sqrt(D**2 + 4 * t**2 * np.cos(phase)**2)
assert np.allclose(ring_levels, np.sort(np.r_[-upper, upper]), atol=1e-9)
ring_gap = ring_levels[n_cells] - ring_levels[n_cells - 1]
assert abs(ring_gap - 2 * D) < 1e-9

# Complex band: transfer-matrix multipliers, for several gap/hopping ratios.
for half_gap, hop in [(D, t), (0.5, 2.0), (4.0, 1.0)]:
    energies = np.linspace(-0.98, 0.98, 99) * half_gap
    numeric = []
    for E in energies:
        mult = cell_multipliers(E, half_gap, hop)
        assert np.max(np.abs(np.imag(mult))) < 1e-10
        assert np.all(np.real(mult) < 0)
        assert abs(np.prod(mult) - 1) < 1e-9
        numeric.append(kappa_transfer(E, half_gap, hop))
    assert np.allclose(numeric, kappa(energies, half_gap, hop), rtol=1e-8)
    assert np.argmax(numeric) == 49
    assert np.all(np.diff(numeric[:50]) > 0)
    assert np.all(np.diff(numeric[49:]) < 0)

# Slope of kappa with energy, by finite differences of the transfer matrix.
for E in [-2.0, -0.7, 0.9, 2.3]:
    h = 1e-4
    slope = (kappa_transfer(E + h) - kappa_transfer(E - h)) / (2 * h)
    formula = -E / (2 * t**2 * d * np.sinh(2 * kappa(E) * d))
    assert abs(slope / formula - 1) < 1e-5


# Effective masses from the curvature of the numerical bands at the edges.
def edge_masses(same):
    h, q0 = 0.01, np.pi / (2 * d)
    curve = (bloch_bands(q0 + h, same) + bloch_bands(q0 - h, same)
             - 2 * bloch_bands(q0, same)) / h**2
    return hbar2_over_m0 / np.abs(curve)  # valence, conduction


mass = hbar2_over_m0 * D / (4 * t**2 * d**2)
assert np.allclose(edge_masses(0.0), mass, rtol=1e-3)
near_edge = 0.999 * D
parabolic_sq = 2 * mass * (D - near_edge) / hbar2_over_m0
assert abs(kappa_transfer(near_edge)**2 / parabolic_sq - 1) < 0.01
kappa_parabolic = np.sqrt(2 * mass * D / hbar2_over_m0)
assert kappa_parabolic > kappa_transfer(0.0)


# Interface: closed form for the density of states, per spin and per chain.
def neighbour_ratio(E):
    return np.exp(-kappa(E) * d) * np.sqrt((D + E) / (D - E))


def first_site_dos(E):
    surface = (E - 1j * np.sqrt(4 * t_metal**2 - E**2)) / (2 * t_metal**2)
    denom = E + D + t * neighbour_ratio(E) - t_contact**2 * surface
    return -np.imag(1 / denom) / np.pi


def cell_prefactor(E):
    return first_site_dos(E) * (1 + neighbour_ratio(E)**2)


def total_gap_dos(E):
    return cell_prefactor(E) / (1 - np.exp(-4 * kappa(E) * d))


# Independent side: iterated metal surface function and matrix inversion.
# The small broadening 1e-3 eV limits absolute agreement to about 1e-3.
for E in [-2.0, 0.0, E_fermi, 2.0]:
    surface = 0j
    for _ in range(60000):
        surface = 1 / (E + 1e-3j - t_metal**2 * surface)
    size = 160
    matrix = np.diag(E - np.tile([-D, D], size // 2)).astype(complex)
    matrix += t * (np.eye(size, k=1) + np.eye(size, k=-1))
    matrix[0, 0] -= t_contact**2 * surface
    dos = -np.imag(np.diag(np.linalg.inv(matrix))) / np.pi
    cells = dos[0::2] + dos[1::2]
    assert np.allclose(cells[1:5] / cells[:4],
                       np.exp(-4 * kappa(E) * d), rtol=1e-6)
    weight = dos[1] / dos[0] * np.exp(2 * kappa(E) * d)
    assert abs(weight * (D - E) / (D + E) - 1) < 1e-6
    assert abs(dos[0] / first_site_dos(E) - 1) < 3e-3
    assert abs(np.sum(dos) / total_gap_dos(E) - 1) < 3e-3


# Energy where the density in a given cell is smallest.
def minimum_energy(cell):
    def log_density(E):
        return np.log(cell_prefactor(E)) - 4 * kappa(E) * d * cell
    return minimize_scalar(log_density, bounds=(-0.8 * D, 0.8 * D),
                           method="bounded", options={"xatol": 1e-9}).x


h = 1e-4
log_slope = (np.log(cell_prefactor(h)) - np.log(cell_prefactor(-h))) / (2 * h)
drift = -log_slope * t**2 * np.sinh(2 * kappa(0.0) * d) / 2
assert abs(200 * minimum_energy(200) / drift - 1) < 0.03


# Same-sublattice hopping: slowest evanescent root of the secular polynomial.
def kappa_same(E):
    cation = [-t2, E - D, -t2]
    anion = [-t2, E + D, -t2]
    poly = np.polymul(cation, anion) - t**2 * np.array([0, 1, 2, 1, 0])
    return np.min(np.abs(np.log(np.abs(np.roots(poly))))) / (2 * d)


q_grid = np.linspace(0, np.pi / d, 401)
bands = np.array([bloch_bands(q, t2) for q in q_grid])
valence_top, conduction_bottom = bands[:, 0].max(), bands[:, 1].min()
midgap_same = (valence_top + conduction_bottom) / 2
best = minimize_scalar(lambda E: -kappa_same(E), method="bounded",
                       bounds=(valence_top + 0.05, conduction_bottom - 0.05),
                       options={"xatol": 1e-9})
shift = best.x - midgap_same
assert abs(shift + t2 * D**2 / t**2) < 1e-4
assert abs(-best.fun / kappa(0.0) - 1) < 1e-7
mass_v, mass_c = edge_masses(t2)
assert mass_v > mass_c and shift < 0


# Cubic lattice: g = cos(qy d) + cos(qz d) enters each atomic layer.
def kappa_cubic(E, g):
    layer = np.array([[D, -2 * t * g], [-2 * t * g, -D]])
    inverse_hop = -np.array([[0.0, 1.0], [1.0, 0.0]]) / t
    step = np.block([[inverse_hop @ (E * np.eye(2) - layer), -np.eye(2)],
                     [np.eye(2), np.zeros((2, 2))]])
    return np.min(np.abs(np.log(np.abs(np.linalg.eigvals(step))))) / d


g_values = np.linspace(0, 2, 21)
for E in [0.0, E_fermi, 2.0]:
    layers = np.array([kappa_cubic(E, g) for g in g_values])
    s = np.sqrt(D**2 - E**2) / (2 * t)
    formula = np.abs(np.imag(np.arccos(-g_values + 1j * s))) / d
    assert np.allclose(layers, formula, rtol=1e-6)
    assert np.all(np.diff(layers) > 0)
for g in [0.0, 0.5, 1.0, 2.0]:
    assert kappa_cubic(0.0, g) > kappa_cubic(E_fermi, g)

# Sizes of neglected effects for the example.
k0, kF = kappa(0.0), kappa(E_fermi)
image = sc.e / (16 * np.pi * sc.epsilon_0 * eps_optical * 2 * d * 1e-9)
k_image = kappa(0.0, half_gap=D - image)
field_drop = field_MV_cm * 0.1 / (2 * k0)
kT = sc.k * temperature / sc.e
thermal_change = 100 * (kappa(E_fermi + 4 * kT) / kF - 1)
areal = 2 * total_gap_dos(0.0) / (d * 1e-7)**2
areal_F = 2 * total_gap_dos(E_fermi) / (d * 1e-7)**2

print(f"half gap D = {D:.2f} eV; gap from ring = {ring_gap:.3f} eV")
print(f"hopping t = {t:.2f} eV; site spacing d = {d:.3f} nm")
print(f"cell length = {2*d:.3f} nm; D/(2t) = {D/(2*t):.4f}")
print(f"metal hopping = {t_metal:.2f} eV; contact = {t_contact:.2f} eV")
print(f"Fermi level above midgap = {E_fermi:.2f} eV")
print(f"edge mass = {mass:.4f} free-electron masses")
for E in [-2.0, 0.0, E_fermi, 2.0, 2.8]:
    print(f"E = {E:+.2f} eV: kappa d = {kappa(E)*d:.4f}, "
          f"kappa = {kappa(E):.4f} 1/nm")
    print(f"  density decay length = {1/(2*kappa(E)):.4f} nm, "
          f"density factor per cell = {np.exp(-4*kappa(E)*d):.4f}")
    print(f"  anion/cation envelope weight = {(D-E)/(D+E):.4f}")
print(f"one-band parabolic kappa at midgap = {kappa_parabolic:.4f} 1/nm")
print(f"parabolic/two-band kappa at midgap = {kappa_parabolic/k0:.4f}")
print(f"first-site DOS at midgap = {first_site_dos(0.0):.5f} 1/eV per spin")
print(f"chain gap DOS at midgap = {total_gap_dos(0.0):.5f} 1/eV per spin")
print(f"areal gap DOS, both spins, midgap = {areal:.3e} 1/(eV cm2)")
print(f"areal gap DOS, both spins, Fermi level = {areal_F:.3e} 1/(eV cm2)")
print(f"log prefactor slope at midgap = {log_slope:.4f} 1/eV")
print(f"predicted (cell number)*(minimum energy) = {drift:.4f} eV")
for cell in [2, 5, 20, 200]:
    print(f"cell {cell}: density minimum at E = {minimum_energy(cell):.5f} eV")
print(f"same-sublattice hopping = {t2:.2f} eV")
print(f"masses then: valence {mass_v:.4f}, conduction {mass_c:.4f} m0")
print(f"new midgap = {midgap_same:.4f} eV; fastest decay = {best.x:.4f} eV")
print(f"shift of fastest decay from new midgap = {shift:.4f} eV")
print(f"cubic lattice, midgap kappa: g=0 {kappa_cubic(0.0, 0.0):.4f}, "
      f"g=1 {kappa_cubic(0.0, 1.0):.4f}, g=2 {kappa_cubic(0.0, 2.0):.4f} 1/nm")
print(f"optical permittivity = {eps_optical:.1f} (relative)")
print(f"image shift of each edge at one cell = {image:.4f} eV")
print(f"midgap kappa with image narrowing = {k_image:.4f} 1/nm, "
      f"change = {100*(k_image/k0-1):.2f} percent")
print(f"field = {field_MV_cm:.1f} MV/cm; drop over midgap density "
      f"decay length = {field_drop:.4f} eV")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV; kappa change from "
      f"Fermi level to 4 kT above = {thermal_change:.2f} percent")
print(f"film = {film:.1f} nm; density factor across it: midgap "
      f"{np.exp(-2*k0*film):.3e}, Fermi level {np.exp(-2*kF*film):.3e}")
print("tests ok")
```

Printed output:

```
half gap D = 2.90 eV; gap from ring = 5.800 eV
hopping t = 2.50 eV; site spacing d = 0.210 nm
cell length = 0.420 nm; D/(2t) = 0.5800
metal hopping = 2.50 eV; contact = 2.50 eV
Fermi level above midgap = 0.90 eV
edge mass = 0.2004 free-electron masses
E = -2.00 eV: kappa d = 0.4085, kappa = 1.9454 1/nm
  density decay length = 0.2570 nm, density factor per cell = 0.1951
  anion/cation envelope weight = 5.4444
E = +0.00 eV: kappa d = 0.5516, kappa = 2.6267 1/nm
  density decay length = 0.1904 nm, density factor per cell = 0.1101
  anion/cation envelope weight = 1.0000
E = +0.90 eV: kappa d = 0.5267, kappa = 2.5080 1/nm
  density decay length = 0.1994 nm, density factor per cell = 0.1216
  anion/cation envelope weight = 0.5263
E = +2.00 eV: kappa d = 0.4085, kappa = 1.9454 1/nm
  density decay length = 0.2570 nm, density factor per cell = 0.1951
  anion/cation envelope weight = 0.1837
E = +2.80 eV: kappa d = 0.1504, kappa = 0.7163 1/nm
  density decay length = 0.6980 nm, density factor per cell = 0.5479
  anion/cation envelope weight = 0.0175
one-band parabolic kappa at midgap = 3.9059 1/nm
parabolic/two-band kappa at midgap = 1.4870
first-site DOS at midgap = 0.03172 1/eV per spin
chain gap DOS at midgap = 0.04747 1/eV per spin
areal gap DOS, both spins, midgap = 2.153e+14 1/(eV cm2)
areal gap DOS, both spins, Fermi level = 1.917e+14 1/(eV cm2)
log prefactor slope at midgap = -0.1730 1/eV
predicted (cell number)*(minimum energy) = 0.7250 eV
cell 2: density minimum at E = 0.32190 eV
cell 5: density minimum at E = 0.13874 eV
cell 20: density minimum at E = 0.03587 eV
cell 200: density minimum at E = 0.00362 eV
same-sublattice hopping = 0.20 eV
masses then: valence 0.2461, conduction 0.1691 m0
new midgap = -0.4000 eV; fastest decay = -0.6691 eV
shift of fastest decay from new midgap = -0.2691 eV
cubic lattice, midgap kappa: g=0 2.6267, g=1 3.7759, g=2 6.5523 1/nm
optical permittivity = 4.5 (relative)
image shift of each edge at one cell = 0.1905 eV
midgap kappa with image narrowing = 2.4685 1/nm, change = -6.02 percent
field = 4.0 MV/cm; drop over midgap density decay length = 0.0761 eV
kT at 400 K = 0.0345 eV; kappa change from Fermi level to 4 kT above = -1.63 percent
film = 2.0 nm; density factor across it: midgap 2.735e-05, Fermi level 4.398e-05
tests ok
```
